DECOMPOSITION OF THE MAGNETIC REPRESENTATION

Let r_j (j = 1, 2, …) be the magnetic sites of one primitive cell and t any lattice translation. A magnetic field pattern with propagation vector k has moments

m(r_j + t) = ψ_j exp(ik·t),

with the complex conjugate pattern added when this is not real. The list of all ψ_j is one vector ψ. It has three components per site.

A space-group element g = {R|τ} sends the point r to Rr + τ, and R is orthogonal in Cartesian axes. The little group G_k holds the elements for which Rk = k + K, where K is a reciprocal lattice vector, so that K·t is a multiple of 2π. G_k contains every translation. Sums over g below take one representative from each coset of the translations, and |G_k| means the number h of these cosets. The components of k are taken to be rational.

PROBLEM 1. What does a symmetry element do to ψ, and what is the trace?

Predict first: a mirror reverses the component of a position vector along its normal. Which components of a magnetic moment does it reverse?

Solution. A moment is an axial vector, so R acts on it as det(R) R. For a mirror, det(R) = −1, and the two components parallel to the mirror plane are reversed while the normal one survives.

Now follow the sites. The element g carries r_j to a site of the same kind, possibly in another cell:

R r_j + τ = r_j′ + a(g,j), with a(g,j) a lattice translation.

The site r_j + t therefore lands on r_j′ + t′ with t′ = a(g,j) + Rt. The transformed pattern at the new place is the rotated old moment:

m′(r_j′ + t′) = det(R) R ψ_j exp(ik·R⁻¹(t′ − a(g,j))).

Since R is orthogonal, k·R⁻¹(t′ − a) = (Rk)·(t′ − a). In G_k this equals k·(t′ − a) up to a multiple of 2π. Hence the pattern keeps its propagation vector, and its new amplitudes are

ψ′_j′ = exp(−ik·a(g,j)) det(R) R ψ_j.

This linear map is the matrix D(g) of the magnetic representation. Its trace collects the blocks with j′ = j. These belong to the "unshifted" sites, which return to themselves or to a lattice copy of themselves:

χ_mag(g) = det(R) Tr(R) Σ exp(−ik·a(g,j)), summed over sites with j′ = j.

The minus sign belongs to the convention exp(+ik·t) for the pattern. In this convention a pure translation t is represented by exp(−ik·t), and the irreducible representations (irreps) of G_k must be written with the same factor.

PROBLEM 2. How often does each irrep occur?

Predict: D contains irrep ν some number n_ν of times. Which property of characters isolates n_ν without finding a single basis vector?

Solution. Orthogonality does. Translations with exp(−ik·t) = 1 act as the identity. They form a normal subgroup of G_k, and for rational k the quotient is a finite group. Write χ_mag = Σ n_μ χ_μ and average χ_mag χ_ν* over this finite group. The orthogonality theorem leaves n_ν.

The average still runs over translations. Multiplying g by t multiplies χ_mag(g) by exp(−ik·t) and χ_ν(g)* by exp(+ik·t). The factors cancel, so one representative per coset suffices:

n_ν = (1/|G_k|) Σ χ_mag(g) χ_ν(g)*.

Try it on a model crystal whose point symmetry is 1 and inversion, with magnetic sites at 0 and a/2 along the cell vector a. Inversion is taken about the first site. Take k·a = π, with k perpendicular to the other two cell vectors. Predict whether inversion gives both sites the same sign.

For inversion, det(R) Tr(R) = (−1)(−3) = 3. The first site has a(g,1) = 0. The second goes to −a/2 = a/2 − a, so a(g,2) = −a and its phase is exp(iπ) = −1. Thus χ_mag(inversion) = 3(1 − 1) = 0, while χ_mag(identity) = 6. The even and the odd irrep each occur (6 ± 0)/2 = 3 times.

At k = 0 both phases are +1, and the counts become 6 even and 0 odd. The return translation a(g,j) changes the answer even though both sites are unshifted.

PROBLEM 3. How are the basis vectors found?

Predict: if summing χ_mag χ_ν* counts the copies of ν, what happens when the number χ_mag(g) is replaced by the matrix D(g)?

Solution. The sum becomes a projector. Let d_ν be the dimension of irrep ν and define

P_ν = (d_ν/|G_k|) Σ χ_ν(g)* D(g).

Apply it to the basis vector e_q of a copy of irrep μ, for which D(g) e_q = Σ_p D_μ(g)_pq e_p. The orthogonality theorem for unitary matrix elements gives

Σ χ_ν(g)* D_μ(g)_pq = (|G_k|/d_ν) δ_μν δ_pq.

So P_ν e_q = e_q when μ = ν, and zero otherwise. Applied to a trial pattern, P_ν keeps the part that belongs to ν. Its trace is n_ν d_ν, which is the number of independent basis vectors to look for.

If d_ν > 1, replacing χ_ν(g)* by the diagonal element D_ν(g)_pp* selects the p-th partner of each copy.

PROBLEM 4. Why does a continuous transition select one irrep?

The premises are these. The free energy is analytic in ψ. It is invariant under the paramagnetic symmetry, including time reversal. The order uses one k with its conjugate, and ψ grows continuously from zero.

Predict: time reversal turns ψ into −ψ. Which powers of ψ survive in the free energy?

Solution. The even powers survive:

Φ = ψ†Aψ + terms of fourth and higher order,

with A Hermitian (real symmetric if ψ is real). Equilibrium requires Aψ + terms of third and higher order = 0. Divide by the length of ψ and approach the transition from the ordered side. The higher terms vanish, and a limiting direction u of ψ obeys

A u = 0.

The direction of the new order is thus an eigenvector of A with eigenvalue zero. Symmetry now restricts A. Invariance of Φ means D(g)†A D(g) = A, and D(g) is unitary, so A commutes with every D(g). By Schur's lemma A does not connect inequivalent irreps. Within irrep ν it reduces to an n_ν × n_ν matrix A_ν that mixes the copies and leaves the partners alone.

Add the premise that the zero eigenvalue occurs once, in one A_ν. This excludes an accidental coincidence between irreps, and also a pairing of two irreps by time reversal. Then u lies in that single irrep.

Pause on what has not been fixed. If n_ν > 1, the irrep alone does not fix the mixing of the n_ν copies; the eigenvector of A_ν decides it. Weak canting will come from this mixing.

PROBLEM 5. Count the irreps for the Fe site of YFeO₃.

The structural model is assumed: space group Pbnm, k = 0, and Fe at

1: (1/2, 0, 0)
2: (1/2, 0, 1/2)
3: (0, 1/2, 1/2)
4: (0, 1/2, 0).

The axes x, y, z run along a, b, c. Coset representatives are the identity, the inversion about the origin, three twofold screw operations, and the products of these three with the inversion:

2x: (x + 1/2, −y + 1/2, −z)
2y: (−x + 1/2, y + 1/2, −z + 1/2)
2z: (−x, −y, z + 1/2).

So |G_k| = 8. Predict which of the eight elements have a non-zero character.

Solution. Insert the sites:

2x exchanges 1 with 4 and 2 with 3.
2y exchanges 1 with 3 and 2 with 4.
2z exchanges 1 with 2 and 3 with 4.

Inversion returns every site to a lattice copy of itself. A screw operation followed by inversion therefore also moves every site. Two characters remain:

χ_mag(identity) = 3 × 4 = 12
χ_mag(inversion) = (−1)(−3) × 4 = 12.

All eight irreps are one-dimensional. An irrep even under inversion occurs (χ_mag(identity) + χ_mag(inversion))/8 = 3 times, and an odd one occurs 0 times. Label the four even irreps by their characters under (2x, 2y, 2z):

Γ1 (+, +, +)
Γ2 (+, −, −)
Γ3 (−, +, −)
Γ4 (−, −, +).

The magnetic representation is 3Γ1 + 3Γ2 + 3Γ3 + 3Γ4, which accounts for all the components of four moments.

PROBLEM 6. Find the Bertaut modes.

Define four sign patterns on sites 1, 2, 3, 4:

F (+, +, +, +)
G (+, −, +, −)
C (+, +, −, −)
A (+, −, −, +).

Start with a unit moment along x on site 1 and project onto Γ4. Predict the sign that appears on site 4.

Solution. The inversion leaves every moment pattern unchanged here, so the eight-term projector becomes

P = (1/4)[1 − D(2x) − D(2y) + D(2z)].

The operation 2x takes the moment to site 4 and keeps its x component. The character −1 makes the result negative. The operation 2y takes it to site 3 and reverses it, and the character −1 restores a plus. The operation 2z takes it to site 2 and reverses it, with character +1. The outcome is 1/4 of (+, −, +, −) along x, which is the mode G_x.

Repeat with the starting moment along y. The signs on sites 2, 3, 4 are now −, −, +, which is A_y. Along z all signs are +, which is F_z. The other irreps follow in the same way:

Γ1: A_x, G_y, C_z
Γ2: F_x, C_y, G_z
Γ3: C_x, F_y, A_z
Γ4: G_x, A_y, F_z.

Each row has the three modes that the count demanded.

PROBLEM 7. Let the main mode be G_x. Find the canting and its trace in diffraction.

Assume that the model orders continuously in Γ4. Let p, q, s be the amplitudes of G_x, A_y, F_z, in units of a fixed reference moment. Predict: may the free energy contain the product ps? May it contain p times the amplitude of F_x?

Solution. G_x and F_z have equal characters under every element, so ps is invariant. F_x belongs to Γ2, and its product with p changes sign under 2x and under 2z, hence a bilinear term is forbidden. A ferromagnetic moment along c can accompany G_x in linear order, while one along a cannot.

Take the quadratic free energy per cell as

Φ₂ = (1/2)αp² + (1/2)β_A q² + (1/2)β_F s² − δ_A pq − δ_F ps.

The allowed product qs is assumed to have zero coefficient. Completing squares gives

Φ₂ = (1/2)β_A (q − δ_A p/β_A)² + (1/2)β_F (s − δ_F p/β_F)² + (1/2)(α − δ_A²/β_A − δ_F²/β_F)p².

With β_A and β_F positive, stability is lost when the last bracket reaches zero. The eigenvector at that point has both squared brackets equal to zero:

q/p = δ_A/β_A, s/p = δ_F/β_F.

All three modes appear together at one transition, in ratios fixed by A_ν of Problem 4.

For numbers, assume β_A = 80 meV, β_F = 100 meV, δ_A = 0.6 meV and δ_F = 1 meV. Then q/p = 0.00750 and s/p = 0.0100. In the ac plane the projected moment of site 1 makes an angle arctan(s/p) = 0.573° with the a axis.

Assume also α = c(T − T₀) with c = 0.1 meV/K, where T₀ is the temperature at which G_x would become unstable without coupling. Does the coupling raise or lower the transition? The last bracket vanishes at

T_c − T₀ = (δ_A²/β_A + δ_F²/β_F)/c = 0.145 K,

so it raises it. These values belong to the model with its assumed coefficients.

Now predict where each mode appears among the reflections hkl. With position phases exp(2πi(hx + ky + lz)), the signed sums over the four sites are

S_F = [1 + (−1)^l][(−1)^h + (−1)^k]
S_C = [1 + (−1)^l][(−1)^h − (−1)^k]
S_A = [1 − (−1)^l][(−1)^h + (−1)^k]
S_G = [1 − (−1)^l][(−1)^h − (−1)^k].

(Here h and k are Miller indices.) The modes occupy separate classes:

F: h + k even, l even
C: h + k odd, l even
A: h + k even, l odd
G: h + k odd, l odd.

In its own class each sum has magnitude 4. The magnetic structure vector, without the atomic form factor, is therefore 4p long in the G class and 4s long in the F class. The ratio of squared lengths at the onset is (s/p)² = 1.00 × 10⁻⁴. Neutron magnetic intensity contains the part of this vector perpendicular to the scattering vector, so each reflection also carries that geometrical factor.

The Fe site thus supports three copies of each even irrep. Selecting Γ4 leaves G_x, A_y and F_z, and the free energy turns these three copies into one weakly canted structure.